## Which polynomial equations are mass-action equations?

**Conventions.** Species $X_1,\dots,X_n$ have concentrations $c=(c_1,\dots,c_n)$. A complex is a vector $m$ of nonnegative integers, and the zero complex $0$ is allowed. The reaction $m\to m'$ with rate constant $k>0$ has rate $k\,c^m$, where $c^m=\prod_j c_j^{m_j}$, and it adds $k(m'_i-m_i)c^m$ to $dc_i/dt$. Polynomials are written with like monomials collected.

**Theorem (Hárs–Tóth).** A polynomial system $dc_i/dt=f_i(c)$ is the mass-action equation of some reaction network on these species if and only if every monomial with a negative coefficient in $f_i$ contains $c_i$. A negative monomial without $c_i$ is called a negative cross-effect.

*Necessity.* If the collected coefficient of $c^m$ in $f_i$ is negative, at least one reaction $m\to m'$ has $m'_i<m_i$. Since $m'_i\ge 0$, it follows that $m_i\ge 1$.

*Sufficiency.* Let $e_i$ be the complex consisting of one $X_i$. For each term $\alpha c^m$ of $f_i$, take the reaction $m\to m+e_i$ if $\alpha>0$, or $m\to m-e_i$ if $\alpha<0$, with rate constant $|\alpha|$. The second product is a valid complex because $m_i\ge1$. Together these reactions give $f$.

### Positivity

Without negative cross-effects, $f_i=g_i-c_ih_i$, where $g_i$ and $h_i$ have nonnegative coefficients. As long as all concentrations are nonnegative, $dc_i/dt\ge -h_ic_i$, hence

$$c_i(t)\ge c_i(0)\exp\left[-\int_0^t h_i(c(s))\,ds\right].$$

Let all components start positive, and suppose that one first reaches zero at a finite time $t_0$. The bound holds up to $t_0$ and gives a positive value there, a contradiction. For a start on the boundary of the orthant, raise every initial concentration by $\varepsilon>0$ and let $\varepsilon\to0$. Continuous dependence on initial data then gives nonnegative solutions. The orthant is therefore forward invariant, and the bound shows that each initially positive component stays positive at every finite time for which the solution exists.

### Three networks, one equation

Consider a model gate oxide whose defects have three configurations A, B and C, with number densities $c_A,c_B,c_C$. The chain A → B → C with rate constants $k_1,k_2$ gives

$$\dot c_A=-k_1c_A,\qquad \dot c_B=k_1c_A-k_2c_B,\qquad \dot c_C=k_2c_B.$$

Each negative term contains the concentration of its own species. Three networks that induce these equations are:

- **I:** A → B ($k_1$), B → C ($k_2$).
- **II:** A → 0 and A → A + B (both $k_1$), B → 0 and B → B + C (both $k_2$). This is the network built in the sufficiency proof.
- **III:** network I with A + B → A + A and A + B → B + B (both $\kappa$). The two added contributions cancel.

Network II contains steps that change the number of defects, whereas every step of III conserves it. Requiring conservation in each step therefore does not make the network unique. In general, adding $m\to m+e_i$ and $m\to m-e_i$ with equal rate constants, for any $m$ with $m_i\ge1$, leaves $f$ unchanged, so no mass-action equation has a unique network.

### Closed solution

Set $k_1=k_2=k$ and start with $c_A=n_0$, $c_B=c_C=0$. Then

$$c_A=n_0e^{-kt},\qquad c_B=n_0kt\,e^{-kt},\qquad c_C=n_0\left[1-(1+kt)e^{-kt}\right].$$

Here $h_A=k$ and $g_A=0$, so $c_A$ attains the general lower bound.

Now insert a negative cross-effect $-qc_B$, with $q>0$, while conserving the total:

$$\dot c_A=-kc_A-qc_B,\qquad \dot c_B=kc_A-kc_B,\qquad \dot c_C=(k+q)c_B.$$

By the theorem, no network on A, B and C induces this system. With $\omega=\sqrt{kq}$ and the same start,

$$c_A=n_0e^{-kt}\cos\omega t,\qquad c_B=n_0\frac{k}{\omega}e^{-kt}\sin\omega t,$$

and $c_C=n_0-c_A-c_B$. The density $c_A$ reaches zero at $t_*=\pi/(2\omega)$. There $\dot c_A=-qc_B<0$, so the solution leaves the orthant. As $q\to0$, $t_*\to\infty$ and the chain solution returns.

### Numbers

Take the assumed parameters $k=$ 0.02 s⁻¹, $q=$ 0.08 s⁻¹ and $n_0=$ 10¹⁷ cm⁻³. The crossing time is $t_*=$ 39.3 s. At $t=$ 60 s:

| System | $c_A/n_0$ | $c_B/n_0$ | $c_C/n_0$ |
|---|---:|---:|---:|
| Chain | 0.301 | 0.361 | 0.337 |
| With cross-effect | −0.222 | 0.102 | 1.12 |

In the second row $c_A$ is negative and $c_C$ exceeds $n_0$, although the total is conserved.

The three networks share the first row but differ in their total rate of reaction events. With an assumed $\kappa=$ 10⁻¹⁸ cm³ s⁻¹, these rates at the same time are:

| Network | Total event rate | Value (cm⁻³ s⁻¹) |
|---|---|---:|
| I | $k(c_A+c_B)$ | 1.33 × 10¹⁵ |
| II | $2k(c_A+c_B)$ | 2.65 × 10¹⁵ |
| III | $k(c_A+c_B)+2\kappa c_Ac_B$ | 3.50 × 10¹⁵ |

Concentration curves governed by the common equation therefore do not determine the event rates.

### Comparison with the general statement

The chain satisfies the sign condition and stays nonnegative; the altered system violates the condition and leaves the orthant. The sign condition is sufficient for invariance but not necessary. The system

$$\dot c_A=(c_B-c_C)^2=c_B^2-2c_Bc_C+c_C^2,\qquad \dot c_B=\dot c_C=0$$

keeps the orthant invariant, yet its term $-2c_Bc_C$ is a negative cross-effect. Mass-action form thus implies positivity, but positivity does not imply mass-action form.